Read disturb of a perpendicular magnetic bit: steady rate and single pulse

**Problem**

A magnetic memory bit stores its state in a thin free layer whose magnetisation prefers to point up or down, perpendicular to the film. At 300 K the energy barrier between the two states is 60 kT. The bit is read by a current of 0.3 times the critical current, in the direction that destabilises the stored state. The attempt rate at this current is 1 GHz.

(a) With the current flowing steadily, what is the probability that the bit reverses in a window of 10 ns?

(b) Does the same number hold for one isolated 10 ns read of a bit that was previously at rest?

The free layer is treated as a macrospin: one unit vector m of fixed length. Let u = m_z, with the stored state at u = 1. The energy is −E_b u², so the barrier at the equator is E_b, and Δ = E_b/kT = 60. The critical current I_c is the one at which the state u = 1 becomes unstable without thermal noise, and i = I/I_c = 0.3.

**First estimate by scaling**

The anisotropy pulls m back to the pole with a strength proportional to u. The spin torque pulls it away with a strength proportional to i. The net pull therefore goes as u − i, which vanishes at u = i, the top of the barrier under current.

The distance in u from the pole to this point is 1 − i. The average pull over that distance also scales as 1 − i. The barrier is the product of the two, and it must equal Δ at i = 0:

barrier/kT ≈ Δ(1 − i)² = 60 × 0.49 = 29.4.

In 10 ns there are 10⁹ s⁻¹ × 10⁻⁸ s = 10 attempts, each succeeding with the Boltzmann probability:

P ≈ 10 × e^(−29.4) = 10 × 1.705 × 10⁻¹³ ≈ 1.7 × 10⁻¹².

The square matters. A barrier falling linearly, as Δ(1 − i) = 42, would give 5.7 × 10⁻¹⁸. The estimate also assumes that attempts succeed at a constant rate from the moment the current starts. Both points need the equation of motion.

**Exact solution: the motion without noise**

The anisotropy field is B = B_K u ẑ, with B_K = 2E_b/(M_s V) for magnetisation M_s and volume V. With damping α, gyromagnetic ratio γ > 0 and spin polarisation along p = −ẑ, the Gilbert equation is

dm/dt = R + α m × dm/dt,

R = −γ m × B + s m × (p × m).

Here s is the spin-torque rate, taken as independent of angle. To isolate dm/dt, take the cross product of m with the equation. Since dm/dt is perpendicular to m, m × (m × dm/dt) = −dm/dt, so

m × dm/dt = m × R − α dm/dt.

Substituting this back gives

(1 + α²) dm/dt = R + α m × R.

Now take z components. The precession term in R has none, because B is along z. The torque term is s[p − m(m·p)], with z component −s(1 − u²). In m × R the field term becomes γ[B − m(m·B)], with z component γB_K u(1 − u²), while the torque term becomes s m × p, which has no z component. Hence

du/dt = (1/τ)(1 − u²)(u − i),

1/τ = αγB_K/(1 + α²),  i = s/(αγB_K).

Near the pole, put u = 1 − x with x small. Then dx/dt = −2(1 − i)x/τ, so the stored state is stable for i < 1 and unstable for i > 1. This confirms that i is the current in units of I_c.

To find I_c itself, note that a current I delivers angular momentum at the rate ħηI/(2e), where η is the torque efficiency. The layer carries angular momentum M_s V/γ, so s = γħηI/(2eM_s V). Setting s = αγB_K and using M_s V B_K = 2E_b gives

I_c = 4eαE_b/(ħη).

**Exact solution: thermal noise and the barrier**

Let P(u,t) be the probability density in u. Equal intervals of u cover equal areas of the sphere, so thermal equilibrium without current is P ∝ e^(Δu²). The probability flux consists of drift and diffusion:

J = (1/τ)(1 − u²)(u − i)P − D(u) ∂P/∂u,  ∂P/∂t = −∂J/∂u.

At i = 0 the flux must vanish in equilibrium, where ∂P/∂u = 2ΔuP. This fixes

D(u) = (1 − u²)/(2Δτ).

The current is assumed to add no noise, so D is unchanged when it flows. The zero-flux density under current then obeys ∂ln P/∂u = 2Δ(u − i), which gives

P ∝ e^φ,  φ(u) = Δ(u² − 2iu).

Its minimum is at u = i. The barrier seen from the stored state is

φ(1) − φ(i) = Δ(1 − 2i) + Δi² = Δ(1 − i)².

The scaling form is therefore the correct exponent for this model. It rests on the axial symmetry and on the angle-independent torque.

**Exact solution: the steady rate**

Let T(u) be the mean time to reach a point a beyond the barrier, starting from u. It obeys the backward equation, in which drift and diffusion act on T:

(1/τ)(1 − u²)(u − i)T′ + (D T′)′ = −1.

Because φ′ = 2Δ(u − i), the left side combines into a single derivative:

[1/(2Δτ)] e^(−φ) [(1 − u²)e^φ T′]′ = −1.

Multiply by 2Δτe^φ and integrate from u to 1. The bracket vanishes at u = 1, so

T′(u) = 2Δτ [e^(−φ(u))/(1 − u²)] ∫ᵤ¹ e^(φ(v)) dv.

A second integration, from a to 1 with T(a) = 0, gives T(1). For a high barrier the outer integrand is concentrated near u = i, and the inner integral there covers the whole well.

- In the well, φ ≈ φ(1) − 2Δ(1 − i)x, so the inner integral is e^(φ(1))/[2Δ(1 − i)].
- At the barrier, φ = −Δi² + Δ(u − i)², so the outer Gaussian integral gives e^(Δi²)√(π/Δ)/(1 − i²).

Multiplying these by 2Δτ and inverting gives the rate k = 1/T(1):

k = f e^(−Δ(1 − i)²),

f = (1/τ)√(Δ/π)(1 − i)(1 − i²).

This holds to leading order in a high barrier, Δ(1 − i)² ≫ 1, and fails as i approaches 1. For the present numbers

k = 10⁹ s⁻¹ × 1.705 × 10⁻¹³ = 1.705 × 10⁻⁴ s⁻¹,

P = 1 − e^(−kt) ≈ kt = 1.7 × 10⁻¹² for t = 10 ns.

This answers part (a). On average there is one reversal in 5.9 × 10¹¹ such windows. Numerical quadrature of the double integral, with a = −0.5, gives a rate 3% below the leading-order formula, so the second digit is already at the limit of the approximation.

The prefactor also fixes the time scale. With Δ = 60 and i = 0.3, fτ = 4.37 × 0.7 × 0.91 = 2.78, so f = 1 GHz requires τ = 2.78 ns.

The case i = 0 shows what the current has done. With the same τ, the idle bit has a reversal rate of 1.4 × 10⁻¹⁷ s⁻¹, or a mean lifetime of about 2 × 10⁹ years. A current of 30% of critical removes just over half of the barrier, because 1 − 0.49 = 0.51.

**Exact solution: one isolated pulse**

The read lasts only 10/2.78 = 3.6 relaxation times. Before it, the density belongs to the barrier without current and is more tightly confined to the pole. How it spreads can be solved near the pole, where 1 − u² ≈ 2x and u − i ≈ 1 − i:

∂P/∂t = (1/τ) ∂/∂x {2x[(1 − i)P + (1/2Δ)∂P/∂x]}.

Try P = e^(−x/w)/w with a width w(t). The left side is −(w′/w)(1 − x/w)P. The right side is (1/τ)[2(1 − i) − 1/(Δw)](1 − x/w)P. They agree if

τ dw/dt = −2(1 − i)w + 1/Δ.

Starting from the equilibrium width w(0) = 1/(2Δ), the solution is

w(t) = [1 − g(t)]/[2Δ(1 − i)],  g(t) = i e^(−2(1 − i)t/τ).

The width settles with the time constant τ/[2(1 − i)] = 2.0 ns. The tail settles later. Relative to its final value, the density at distance x carries the factor

exp{−2Δ(1 − i)x g/(1 − g)},

apart from the prefactor 1/(1 − g), which falls from 1.43 towards 1. In this approximation the factor by which the density falls short grows exponentially with distance from the pole, and reversals come from the far tail. The formula holds only for small x and cannot explain the final probability: at 10 ns g is only 0.002, so it predicts an almost full tail. In the full equation the pull u − i weakens towards the barrier, and the tail there fills much more slowly.

Two further effects at the barrier lower the probability. With u = i + y, the drift is dy/dt ≈ (1 − i²)y/τ, so m leaves the barrier top with an e-folding time of τ/0.91 = 3.1 ns. When the current stops, the barrier top also moves back from u = 0.3 to u = 0. A bit caught between these values will more probably return to its stored state.

The full problem was solved numerically by dividing u into 2000 cells and stepping the density forward in time. The current was switched on suddenly, with the bit in equilibrium in its upper well, and switched off after 10 ns. Each final u was weighted by its probability of relaxing to the reversed state without current. The result is

P(isolated 10 ns pulse) = 6.3 × 10⁻¹⁵.

The answer to part (b) is no. In this model, a single read from rest disturbs the bit with 0.0037 times the steady-rate probability, about 270 times less.

If the current stays on, the same type of calculation on 1000 cells approaches a straight line,

P(t) ≈ k(t − t_lag),  with t_lag between 17 and 18 ns.

Once the line is reached, after about 40 ns, each further 10 ns adds 1.65 × 10⁻¹², which is the steady rate with the 3% correction found by quadrature. The 10 ns pulse ends before this line has even left zero, so its small probability comes from the early curved part of P(t).

**Comparison of estimate and solution**

The scaling argument gives the steady answer well because its exponent is correct for this geometry and its attempt rate was supplied. It contains no time for the tail to fill or for the spin to leave the barrier. The value 1.7 × 10⁻¹² therefore describes a 10 ns slice of a long read. For the isolated pulse computed here it is a pessimistic estimate.

Reads separated by enough time for the bit to relax each carry the smaller probability. Reads that follow one another without a pause act as one long read.

For the steady probability, the definition of the attempt rate matters much less. If 1 GHz were the rate at zero current, f would be multiplied by (1 − i)(1 − i²) = 0.64, and so would the steady probability. The isolated pulse is more sensitive: τ would then be 4.37 ns, so the same 10 ns would cover only 2.3 relaxation times and the probability would be smaller still.

**A real device**

The parameters can be set beside a CoFeB/MgO tunnel junction, using rough typical values: diameter 30 nm, free layer 1.5 nm thick, M_s = 1.2 MA/m. A barrier of 60 kT is 1.55 eV and gives B_K = 0.39 T. The required τ then implies α = 0.0052, which is on the low side for such thin layers. With spin polarisation p_s = 0.6 and η = p_s/(1 + p_s²) = 0.44, I_c is 18 μA and the read current 5.4 μA. For a resistance-area product of 10 Ω μm² the read voltage is 76 mV, or 0.76 MV/cm across 1 nm of oxide. Real devices break several of the assumptions, and the largest effects computed here raise the steady probability. Each factor below is taken separately, with the attempt rate held at 1 GHz:

- At 85 °C, with E_b and I_c held fixed, the factor is about 120. Any loss of anisotropy on heating would increase it.
- A 5% standard deviation of E_b between bits, at fixed current and with I_c proportional to E_b, multiplies the average by about 36. The weakest bits dominate.
- At constant current, a junction that starts parallel loses conductance as m tilts. The torque then grows as (1 + p_s²)/(1 + p_s²u), the barrier falls to 27 kT, and the factor is about 11.
- An opposing stray field of 5 mT adds 5 mT/B_K to i and gives a factor of 2.9.
- An unfavourable voltage change of the anisotropy, with an assumed coefficient of 50 fJ/(V m), gives 1.8.
- Joule heating is 0.4 K for an assumed thermal resistance of 1 K/μW and changes P by about 4%.

The macrospin itself is a marginal assumption at this size. For an exchange stiffness A = 15 pJ/m, a straight domain wall across the diameter costs 4√(AE_b/V) per unit area, which is 1.36 times the coherent barrier in total. That formula overestimates the cost here, because it assumes a wall much narrower than the disk, while the wall width π√(AV/E_b) is about 25 nm. A better guide is the uniform state at the equator. Without current, and with the anisotropy treated as local, a non-uniform tilt lowers its energy once the diameter exceeds 3.68√(AV/E_b), or about 29.5 nm. This bit is therefore right at the limit of coherent reversal. A larger one with the same anisotropy energy per unit volume would reverse non-uniformly, over a barrier lower than the macrospin value. The law Δ(1 − i)² and the factors listed above were derived for the macrospin and are not shown here to hold for such non-uniform reversal. Neither 1.7 × 10⁻¹² nor 6.3 × 10⁻¹⁵ is therefore an error rate for a product. They are the steady and single-pulse results for one ideal bit at 300 K.
